# Fringe spacing in a high-NA Mirau microscope: why not λ/2?

**Question**

I scan a flat metal film vertically under a Mirau objective of NA 0.7, with monochromatic light of wavelength 520 nm. Moving the surface by $h$ changes the round trip by $2h$, so I would expect one fringe per $\lambda/2$, here 260 nm. But the objective lights the film with a whole cone of directions.

Suppose the detected light has equal weight per unit solid angle, from the axis out to the half-angle $\alpha$. What are the fringe period and the envelope as functions of $h$? I would like to see it derived in two different ways, with the assumptions behind each.

---

**Answer**

The fringes have period $\lambda/(1+\cos\alpha)$, under a sinc envelope whose width is set by $1-\cos\alpha$. With $c=\cos\alpha$ and $k=2\pi/\lambda$,

$$
I(h)=I_0\left[1+V\cos\big(kh(1+c)-\delta\big)\,\frac{\sin\big(kh(1-c)\big)}{kh(1-c)}\right].
$$

**Conventions.** The $z$ axis points from the film to the objective. The height $h$ is measured from the plane where the object and reference paths are equal for every direction. The gap has refractive index 1, so $\mathrm{NA}=\sin\alpha$. Fields vary as $e^{-i\omega t}$. The phase $\delta$ is the reflection phase of the object arm minus that of the reference arm, and $V$ is the fringe contrast of a single direction. In this model $I_0$, $V$ and $\delta$ are the same for all directions in the cone. The ratio $\sin x/x$ is taken as 1 at $x=0$.

Both routes calculate the normalized modulation

$$
M(h)=\frac{I(h)-I_0}{I_0V}.
$$

## Route 1: path difference and an integral over angles

Take one direction, at angle $\theta$ to the axis, and raise the film by $h$ above the zero-difference plane. Compare a ray reflected at the raised surface with one that continues to the original plane.

The second ray travels an extra $h/\cos\theta$ down and the same distance up. It recrosses the raised level a lateral distance $2h\tan\theta$ away. Meanwhile the first ray has advanced by $2h\tan\theta\sin\theta$ to reach the same outgoing wavefront. The path difference is therefore

$$
\frac{2h}{\cos\theta}-2h\tan\theta\sin\theta
=\frac{2h(1-\sin^2\theta)}{\cos\theta}=2h\cos\theta .
$$

Raising the film shortens the object path by this amount. The object-minus-reference phase is $\delta-2kh\cos\theta$, and this direction alone gives

$$
I_\theta(h)=I_0\left[1+V\cos(2kh\cos\theta-\delta)\right].
$$

Different directions come from mutually incoherent source points, so their intensities add. The solid-angle element is $d\Omega=\sin\theta\,d\theta\,d\varphi$. With $u=\cos\theta$, equal weight in solid angle becomes equal weight in $u$ between $c$ and 1:

$$
M(h)=\frac{1}{1-c}\int_c^1\cos(2khu-\delta)\,du .
$$

Now measure $u$ from the middle of its range. Put $u=\bar u+v$, where

$$
\bar u=\frac{1+c}{2},\qquad w=\frac{1-c}{2},\qquad -w\le v\le w .
$$

The addition formula for the cosine gives

$$
\cos(2khu-\delta)=\cos(2kh\bar u-\delta)\cos(2khv)-\sin(2kh\bar u-\delta)\sin(2khv).
$$

The last term is odd in $v$ and integrates to zero. What remains is

$$
M(h)=\cos(2kh\bar u-\delta)\,\frac{1}{2w}\int_{-w}^{w}\cos(2khv)\,dv
=\cos(2kh\bar u-\delta)\,\frac{\sin(2khw)}{2khw}.
$$

Since $2\bar u=1+c$ and $2w=1-c$, this is the stated result. The period is $\lambda/(2\bar u)$: the mean of $\cos\theta$ over the cone sets the fringe spacing, and the spread of $\cos\theta$ sets the envelope.

## Route 2: a shifted field and spherical waves

This route replaces the ray construction by a translation of the field, and the integral over phases by a sum over spherical waves.

Reflection in the plane $z=0$ turns an incident scalar field $E_i(x,y,z)$ into $E_i(x,y,-z)$, apart from a constant factor. Reflection in the plane $z=h$ turns it into $E_i(x,y,2h-z)$. The second reflected field is the first one shifted upward by $2h$. The interference term therefore compares the reflected field with a copy of itself displaced along the axis.

Let $E(\mathbf r)$ be the field reflected from $z=0$, and define its normalized correlation

$$
g(h)=\frac{\langle E^*(\mathbf r)\,E(\mathbf r+2h\hat{\mathbf z})\rangle}{\langle|E(\mathbf r)|^2\rangle}.
$$

The field is a set of uncorrelated plane waves, so cross terms between different directions vanish and $g(-h)=g^*(h)$. The object field at $\mathbf r$ is $E(\mathbf r-2h\hat{\mathbf z})$ times its reflection factor. Hence the modulation is

$$
M(h)=\mathrm{Re}\left[e^{i\delta}g(-h)\right]=\mathrm{Re}\left[e^{-i\delta}g(h)\right].
$$

Let $X=2kh$. Rayleigh's expansion writes the phase factor of each plane wave as

$$
e^{iXu}=\sum_{l=0}^{\infty}(2l+1)\,i^l j_l(X)P_l(u),
$$

where $j_l$ are spherical Bessel functions and $P_l$ Legendre polynomials. Averaging over the cone requires the integral of each polynomial. From $(2l+1)P_l=P_{l+1}'-P_{l-1}'$ and $P_l(1)=1$,

$$
\int_c^1P_l(u)\,du=\frac{P_{l-1}(c)-P_{l+1}(c)}{2l+1}.
$$

Setting $P_{-1}=1$ makes this hold for $l=0$ too, where it gives $1-c$. The correlation becomes

$$
(1-c)\,g=\sum_{l=0}^{\infty}i^l j_l(X)\left[P_{l-1}(c)-P_{l+1}(c)\right].
$$

For fixed $X$ the $j_l$ fall faster than exponentially at large $l$, and $|P_l(c)|\le1$, so the terms may be reordered. Collecting the factors of each $P_m(c)$ gives

$$
(1-c)\,g=j_0+i j_1+\sum_{m=1}^{\infty}i^{m+1}\left[j_{m-1}+j_{m+1}\right]P_m(c).
$$

The recurrence $j_{m-1}+j_{m+1}=(2m+1)j_m/X$ turns the remaining sum back into Rayleigh's expansion, now at $u=c$ and without its $m=0$ term:

$$
(1-c)\,g=j_0+i j_1+\frac{i}{X}\left(e^{iXc}-j_0\right).
$$

Insert $j_0=\sin X/X$ and $j_1=\sin X/X^2-\cos X/X$. The terms in $1/X^2$ cancel, and

$$
j_0+i j_1-\frac{i j_0}{X}=\frac{\sin X-i\cos X}{X}=-\frac{i e^{iX}}{X}.
$$

Therefore

$$
g=\frac{e^{iX}-e^{iXc}}{iX(1-c)}
=e^{iX(1+c)/2}\,\frac{\sin\big(X(1-c)/2\big)}{X(1-c)/2}.
$$

With $X=2kh$, taking the real part of $e^{-i\delta}g$ reproduces the formula at the top.

## What this means for your scan

The phase of the cosine factor advances by $2\pi$ when the height changes by

$$
P=\frac{\lambda}{1+\cos\alpha}.
$$

The envelope first vanishes at

$$
|h|=h_0=\frac{\lambda}{2(1-\cos\alpha)}.
$$

For your objective:

| Quantity | Value |
|---|---|
| Half-angle $\alpha$ | 44.4° |
| Axial-ray period $\lambda/2$ | 260 nm |
| Fringe period $P$ | 303 nm |
| Stretch factor $2P/\lambda$ | 1.17 |
| First envelope zero $h_0$ | 910 nm |
| Periods between the two first zeros, $2h_0/P$ | 6.00 |

As $\alpha\to0$, the period tends to $\lambda/2$ and the envelope at any fixed height tends to 1, which recovers your axial-ray estimate.

**Measure the period from the cosine, not from neighbouring peaks.** The zeros of the cosine factor are spaced by $P/2$. The peaks of the product are displaced by the slope of the envelope. For $\delta=0$, the cosine has a maximum at $h=P$, but the envelope is falling there, so the product has already passed its peak. That peak lies at 300 nm instead of 303 nm. When the sinc changes sign at $h_0$, the fringe phase also jumps by $\pi$.

**Converting phase to height with $\lambda/2$ makes steps too small.** Consider two wide, flat levels of the same film, one at $h=0$ and the other 100 nm higher. Both lie inside the central lobe, and the step is less than $P/2$. The phase difference of the cosine factor is $k(1+c)h$. Multiplying it by $\lambda/(4\pi)$ gives

$$
h_{\text{read}}=\frac{1+c}{2}\,h,
$$

or 85.7 nm. Multiplying the phase by $P/(2\pi)$ returns the actual step.

## What each route assumes

**Both routes** use:

- monochromatic light and a laterally uniform, flat film;
- mutually incoherent directions with equal detected weight per unit solid angle;
- object and reference fields with the same polarization for each direction;
- reflection amplitudes and phases, in both arms, that do not vary across the cone.

The last item is a property of the model film, not a result about a particular metal.

**Route 1** also uses plane wavefronts to define the path difference, then adds intensities. It needs no series expansion.

**Route 2** also uses a scalar field that reflects as a mirror image, and a correlation that depends on displacement alone. Uncorrelated plane waves supply that second property. Its mathematical inputs are Rayleigh's expansion and the recurrences for $P_l$ and $j_l$.

Two details of the pupil matter when you apply the formula:

1. **Equal weight per solid angle is not equal weight per pupil area.** For an objective of focal length $f$ obeying the sine condition, the pupil radius is $f\sin\theta$ and its area element is $f^2\cos\theta\,d\Omega$. The weight assumed here therefore rises as $1/\cos\theta$ per unit pupil area.

2. **The cone is filled down to the axis.** If the Mirau reference mirror blocks directions below an angle $\beta<\alpha$, the integral in Route 1 runs from $\cos\alpha$ to $\cos\beta$. The same centring step then gives the period $\lambda/(\cos\beta+\cos\alpha)$ and an envelope set by $\cos\beta-\cos\alpha$. Setting $\beta=0$ restores the result for the full cone.